**Integrated transmission of a resonant level coupled to phonons**

The program tests that the total transmission of one electron, integrated over incident energy, equals $2\pi\Gamma_L\Gamma_R/(\Gamma_L+\Gamma_R)$ whatever the phonon coupling. Here $\Gamma_L$ and $\Gamma_R$ are the level widths due to the two leads, taken as independent of energy and of the phonon coordinates, $\omega$ is the phonon energy and $g$ is the dimensionless coupling. It solves for the amplitudes of all final phonon states and asserts the area for $g=0$, 0.5, 1 and 2, starting from phonon states 0 and 3 and from a thermal mixture at 4 K. It also asserts flux conservation, the Lorentzian line shape, the elastic share and the area for two coupled modes with an anharmonic term. A separate calculation with explicit tight-binding leads of half-bandwidth 400 meV agrees with the wide-band transmission to 5.4e-4. The output shows an area of 0.150796 meV in every wide-band case, while the peak transmission falls from 0.96 at $g=0$ to 0.27 at $g=2$. For the example of a metallic carbon nanotube, the program also sizes the effects of a finite energy window, energy-dependent widths, vibrating barriers and a filled source.

## Verification by program

```python
"""
Result under test: one electron crosses a wide-band resonant level coupled to
phonons.  Its total transmission T (all final phonon states), integrated over
incident energy, equals 2*pi*GL*GR/(GL+GR) for every coupling strength.

GL, GR : level widths due to left and right lead;  G = GL + GR   (meV)
omega  : phonon energy (meV);  g : dimensionless coupling, lambda = sqrt(g)*omega
Level energy is zero.  Occupied-level Hamiltonian: omega*n + lambda*(a + a^dagger).
Example: lowest stretching mode of a suspended metallic carbon nanotube quantum dot.
"""
import numpy as np
from math import factorial
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import solve_continuous_lyapunov, null_space

# ---------- rough typical inputs for the nanotube dot ----------
length_nm, radius_nm = 100.0, 0.7
sound_speed, fermi_speed = 2.1e4, 8.0e5          # m/s
GL, GR = 0.06, 0.04                            # meV
G = GL + GR
g_example = 1.0
temperature = 4.0                              # K
barrier_eV = 4.0
half_band = 50.0                               # meV, assumed for the leads
degeneracy = 4                                 # spin times valley

meV = 1e-3 * const.e
omega = const.h * sound_speed / (2 * length_nm * 1e-9) / meV
level_spacing = const.h * fermi_speed / (2 * length_nm * 1e-9) / meV
area_rule = 2 * np.pi * GL * GR / G


def ladder(size):
    return np.diag(np.sqrt(np.arange(1.0, size)), 1)


def occupied_hamiltonian(g, size):
    a = ladder(size)
    return omega * np.diag(np.arange(size)) + np.sqrt(g) * omega * (a + a.T)


def level_amplitudes(hamiltonian, energies, n_initial):
    """<f|G(E)|m> from linear solves, indexed [energy, f, m]."""
    size = len(hamiltonian)
    identity = np.eye(size)
    pieces = []
    for e in np.array_split(energies, max(1, len(energies) // 400)):
        matrices = (e + 0.5j * G)[:, None, None] * identity - hamiltonian
        source = np.broadcast_to(identity[:, :n_initial].astype(complex),
                                 (len(e), size, n_initial))
        pieces.append(np.linalg.solve(matrices, source))
    return np.concatenate(pieces)


def line_shape(energies, g, terms=60):
    """Sum of Lorentzians for a phonon starting in its ground state."""
    total = np.zeros_like(energies)
    for n in range(terms):
        weight = np.exp(-g) * g**n / factorial(n)
        total += weight / ((energies + g * omega - n * omega)**2 + G**2 / 4)
    return GL * GR * total


# Whole energy line mapped to a finite angle: E = scale * tan(theta)
n_points, scale = 4000, 3.0
theta = (np.arange(n_points) + 0.5) * np.pi / n_points - np.pi / 2
energy_line = scale * np.tan(theta)
line_weight = scale / np.cos(theta)**2 * np.pi / n_points

# ---------- integrated transmission for several couplings ----------
n_start = 12
kT = const.k * temperature / meV
thermal = np.exp(-omega * np.arange(n_start) / kT)
thermal /= thermal.sum()
table = []
for g in (0.0, 0.5, 1.0, 2.0):
    amp = level_amplitudes(occupied_hamiltonian(g, 50), energy_line, n_start)
    transmission = GL * GR * np.sum(np.abs(amp)**2, axis=1)
    areas = line_weight @ transmission
    assert abs(areas[0] / area_rule - 1) < 1e-6
    assert abs(areas[3] / area_rule - 1) < 1e-6
    thermal_area = areas @ thermal
    assert abs(thermal_area / area_rule - 1) < 1e-6
    assert np.max(np.abs(transmission[:, 0] - line_shape(energy_line, g))) < 1e-7
    # flux conservation with the reflected amplitudes
    reflected = -1j * GL * amp[:, :, 0]
    reflected[:, 0] += 1
    reflection = np.sum(np.abs(reflected)**2, axis=1)
    assert np.max(np.abs(transmission[:, 0] + reflection - 1)) < 1e-9
    # elastic share of the area
    elastic = line_weight @ (GL * GR * np.abs(amp[:, 0, 0])**2) / areas[0]
    n = np.arange(40)
    p = np.array([np.exp(-g) * g**int(k) / factorial(int(k)) for k in n])
    kernel = G**2 / (G**2 + omega**2 * (n[:, None] - n[None, :])**2)
    assert abs(elastic - p @ kernel @ p) < 1e-6
    fine = np.linspace(-3, 5, 16001)
    table.append((g, areas[0], areas[3], thermal_area, elastic,
                  line_shape(fine, g).max()))
assert table[2][4] < 0.7 and table[2][5] < 0.6 * table[0][5]

# ---------- two modes, anharmonic when the level is occupied ----------
a1, a2 = ladder(12), ladder(5)
x1, x2 = a1 + a1.T, a2 + a2.T
mode1 = omega * (np.diag(np.arange(12.0)) + 0.7 * x1
                 + 0.02 * np.linalg.matrix_power(x1, 4))
mode2 = 1.618 * omega * (np.diag(np.arange(5.0)) + 0.4 * x2)
two_modes = (np.kron(mode1, np.eye(5)) + np.kron(np.eye(12), mode2)
             + 0.1 * omega * np.kron(x1, x2))
amp = level_amplitudes(two_modes, energy_line, 1)
area_two_modes = line_weight @ (GL * GR * np.sum(np.abs(amp[:, :, 0])**2, axis=1))
assert abs(area_two_modes / area_rule - 1) < 1e-5


# ---------- explicit tight-binding leads, no wide-band assumption ----------
def chain_transmission(energies, g, half_width, right_centre, n_ph=16):
    """Match waves of two semi-infinite chains to the level.
    Chain dispersion: E = centre - half_width*cos(k); hopping = half_width/2."""
    hop = half_width / 2
    channel = energies[:, None] - omega * np.arange(n_ph)
    cos_l = -channel / half_width
    cos_r = -(channel - right_centre) / half_width
    assert np.all(np.abs(cos_l) < 1) and np.all(np.abs(cos_r) < 1)
    k_l, k_r = np.arccos(cos_l), np.arccos(cos_r)
    t_l = np.sqrt(GL * hop / 2)
    t_r = np.sqrt(GR * hop / 2 / np.sqrt(1 - (right_centre / half_width)**2))
    matrices = energies[:, None, None] * np.eye(n_ph) - occupied_hamiltonian(g, n_ph)
    matrices = matrices.astype(complex)
    diagonal = np.arange(n_ph)
    matrices[:, diagonal, diagonal] += (t_l**2 * np.exp(1j * k_l)
                                        + t_r**2 * np.exp(1j * k_r)) / hop
    source = np.zeros((len(energies), n_ph, 1), complex)
    source[:, 0, 0] = 2j * t_l * np.sin(k_l[:, 0])
    level = np.linalg.solve(matrices, source)[:, :, 0]
    back = t_l * level / hop
    back[:, 0] -= 1
    flux_in = np.sin(k_l[:, 0])
    trans = np.sum(np.sin(k_r) * np.abs(t_r * level / hop)**2, axis=1) / flux_in
    refl = np.sum(np.sin(k_l) * np.abs(back)**2, axis=1) / flux_in
    assert np.max(np.abs(trans + refl - 1)) < 1e-9
    return trans


# Finite-band corrections of order energy/half_width set this tolerance
near = np.linspace(-3, 5, 801)
chain_error = np.max(np.abs(chain_transmission(near, g_example, 400.0, 0.0)
                            - line_shape(near, g_example)))
assert chain_error < 3e-3

# Unequal energy dependence of the widths: right band centre shifted
scan = np.linspace(-15, 15, 1501)
band_change = []
for width in (half_band, 2 * half_band):
    coupled = trapezoid(chain_transmission(scan, g_example, width, width / 2), scan)
    bare = trapezoid(chain_transmission(scan, 0.0, width, width / 2), scan)
    band_change.append(coupled / bare - 1)
assert abs(band_change[0]) < 0.02
assert 0.35 < band_change[1] / band_change[0] < 0.65

# ---------- finite energy window up to halfway to the next orbital ----------
window = np.linspace(-level_spacing / 2, level_spacing / 2, 20001)
missing = [1 - trapezoid(line_shape(window, g), window) / area_rule
           for g in (0.0, g_example)]
assert all(0 < m < 0.02 for m in missing)

# ---------- tunnelling amplitudes modulated by zero-point motion ----------
atoms_per_nm2 = 2 / (np.sqrt(3) / 2 * 0.246**2)
n_atoms = atoms_per_nm2 * 2 * np.pi * radius_nm * length_nm
mode_mass = 0.5 * n_atoms * 12.011 * const.atomic_mass
zero_point = np.sqrt(const.hbar**2 / (2 * mode_mass * omega * meV))     # m
decay = np.sqrt(2 * const.m_e * barrier_eV * const.e) / const.hbar      # 1/m
eta = decay * zero_point


def modulated_area(g, strength, size=50):
    """Energy integral done in the time domain by a Lyapunov equation."""
    x = ladder(size) + ladder(size).T
    left = np.sqrt(GL) * (np.eye(size) + strength * x)
    right = np.sqrt(GR) * (np.eye(size) - strength * x)
    generator = (-1j * occupied_hamiltonian(g, size)
                 - 0.5 * (left @ left + right @ right))
    escaped = solve_continuous_lyapunov(generator.conj().T,
                                        -(right @ right).astype(complex))
    return 2 * np.pi * (left @ escaped @ left)[0, 0].real


assert abs(modulated_area(g_example, 0.0) / area_rule - 1) < 1e-8
modulation_change = modulated_area(g_example, eta) / modulated_area(0.0, eta) - 1
assert 1e-3 < abs(modulation_change) < 0.2


# ---------- source evenly filled across all sidebands, degenerate level, at most one electron on it ----------
def filling_factor(filling):
    """Rate-equation current divided by the independent-electron value."""
    rates = np.zeros((degeneracy + 1, degeneracy + 1))
    rates[1:, 0] = filling * GL
    rates[0, 1:] = GR + (1 - filling) * GL
    rates -= np.diag(rates.sum(axis=0))
    occupation = null_space(rates)[:, 0]
    occupation /= occupation.sum()
    return GR * occupation[1:].sum() / (degeneracy * filling * GL * GR / G)


factors = {f: filling_factor(f) for f in (0.01, 1.0)}
for f, value in factors.items():
    assert abs(value - 1 / (1 + (degeneracy - 1) * f * GL / G)) < 1e-9

current_nA = const.e / const.h * area_rule * meV * 1e9

# ---------- output ----------
print(f"Tube length {length_nm:.0f} nm, radius {radius_nm:.1f} nm")
print(f"Sound speed {sound_speed:.2e} m/s, Fermi speed {fermi_speed:.1e} m/s")
print(f"Phonon energy omega = {omega:.4f} meV")
print(f"Widths: left {GL:.3f}, right {GR:.3f}, total {G:.3f} meV")
print(f"Example coupling g = {g_example:.1f}, lambda = {np.sqrt(g_example)*omega:.4f} meV")
print(f"Temperature {temperature:.1f} K, kT = {kT:.4f} meV")
print(f"Mean thermal phonon number = {1/np.expm1(omega/kT):.4f}")
print(f"Predicted area 2 pi GL GR/G = {area_rule:.6f} meV")
print(f"Current per state and unit source filling (dilute, even in energy) = {current_nA:.3f} nA")
for g, area0, area3, area_t, elastic, peak in table:
    print(f"g={g:.1f}: area from phonon state 0 = {area0:.6f} meV")
    print(f"   area from state 3 = {area3:.6f}, thermal = {area_t:.6f} meV")
    print(f"   elastic share (state 0) = {elastic:.4f}, peak T = {peak:.4f}")
print(f"Two anharmonic modes: area = {area_two_modes:.6f} meV")
print(f"Explicit leads, half-band 400 meV: max T difference = {chain_error:.1e}")
print("Neglected effects:")
print(f"Orbital spacing = {level_spacing:.2f} meV")
print(f"Area outside +-{level_spacing/2:.2f} meV: g=0 {100*missing[0]:.3f} %, "
      f"g={g_example:.0f} {100*missing[1]:.3f} %")
print(f"Area change by coupling, half-band {half_band:.0f} meV: {100*band_change[0]:.3f} %")
print(f"Area change by coupling, half-band {2*half_band:.0f} meV: {100*band_change[1]:.3f} %")
print(f"Carbon atoms in tube = {n_atoms:.0f}")
print(f"Mode mass = {mode_mass:.3e} kg")
print(f"Zero-point amplitude = {zero_point*1e12:.3f} pm")
print(f"Barrier {barrier_eV:.1f} eV, amplitude decay = {decay*1e-9:.2f} 1/nm")
print(f"Tunnelling modulation eta = {eta:.5f}")
print(f"Area change by coupling with this modulation = {100*modulation_change:.2f} %")
for f, value in factors.items():
    print(f"Source filling {f:.2f}: current / one-electron value = {value:.4f}")
print("success")
```

It prints:

```
Tube length 100 nm, radius 0.7 nm
Sound speed 2.10e+04 m/s, Fermi speed 8.0e+05 m/s
Phonon energy omega = 0.4342 meV
Widths: left 0.060, right 0.040, total 0.100 meV
Example coupling g = 1.0, lambda = 0.4342 meV
Temperature 4.0 K, kT = 0.3447 meV
Mean thermal phonon number = 0.3961
Predicted area 2 pi GL GR/G = 0.150796 meV
Current per state and unit source filling (dilute, even in energy) = 5.842 nA
g=0.0: area from phonon state 0 = 0.150796 meV
   area from state 3 = 0.150796, thermal = 0.150796 meV
   elastic share (state 0) = 1.0000, peak T = 0.9600
g=0.5: area from phonon state 0 = 0.150796 meV
   area from state 3 = 0.150796, thermal = 0.150796 meV
   elastic share (state 0) = 0.4881, peak T = 0.5863
g=1.0: area from phonon state 0 = 0.150796 meV
   area from state 3 = 0.150796, thermal = 0.150796 meV
   elastic share (state 0) = 0.3330, peak T = 0.3603
g=2.0: area from phonon state 0 = 0.150796 meV
   area from state 3 = 0.150796, thermal = 0.150796 meV
   elastic share (state 0) = 0.2290, peak T = 0.2663
Two anharmonic modes: area = 0.150796 meV
Explicit leads, half-band 400 meV: max T difference = 5.4e-04
Neglected effects:
Orbital spacing = 16.54 meV
Area outside +-8.27 meV: g=0 0.385 %, g=1 0.386 %
Area change by coupling, half-band 50 meV: -0.683 %
Area change by coupling, half-band 100 meV: -0.336 %
Carbon atoms in tube = 16784
Mode mass = 1.674e-22 kg
Zero-point amplitude = 0.691 pm
Barrier 4.0 eV, amplitude decay = 10.25 1/nm
Tunnelling modulation eta = 0.00708
Area change by coupling with this modulation = 3.25 %
Source filling 0.01: current / one-electron value = 0.9823
Source filling 1.00: current / one-electron value = 0.3571
success
```
